# The Single Methyl Peak in a Hydrogen-Shift Equilibrium of Methane: verification in Python

```python
"""
Result under test: when the reactions CH(4-n) + H <-> CH(3-n) + H2 are balanced
at fixed temperature, the methyl share of the one-carbon (C1) pool has a single
maximum in r = [H]/[H2], located where the mean number of removed H equals one.
Symbols: n = removed hydrogens (0: CH4, 1: CH3, 2: CH2, 3: CH, 4: C),
K = equilibrium constants of the four shifts, beta[n] = product of the first n K,
share[n] = fraction of the C1 pool in species n, x = ln r.
Energies in eV, densities in cm^-3, rates in s^-1, temperatures in K.
All chemical input data are rounded model values, some of them off by a factor
of two or more, so the printed shares and peak positions are illustrative.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

KB_EV = const.k / const.e
N = np.arange(5)
NAMES = ["CH4", "CH3", "CH2", "CH", "C"]

# ---------- rough input data ----------
PRESSURE_TORR = 100.0
PRESSURE = PRESSURE_TORR * const.torr          # Pa
T_HOT, T_COOL = 2000.0, 1200.0
ENTHALPY = np.array([0.05, 0.25, -0.15, -1.00])   # eV per shift
ENTROPY = np.array([2.5, 2.0, 0.5, -1.5])         # in units of k
PREFACTOR = np.array([2e-10, 1e-10, 1e-10, 1e-10])  # cm^3/s
BARRIER = np.array([0.40, 0.65, 0.0, 0.0])        # eV
H2_ENTHALPY, H2_ENTROPY = 4.7, 14.5   # H2 -> 2H, eV and k, standard 1 bar
K_REC_HOT = 2e-30                     # CH3+H+M, cm^6/s at 2000 K, ~T^-2
DIFFUSIVITY, LENGTH = 100.0, 1.0      # cm^2/s, cm
K_COUPLING = 1e-10                    # carbon-carbon coupling, cm^3/s


def equilibrium_constants(T, enthalpy=ENTHALPY):
    return np.exp(ENTROPY - enthalpy / (KB_EV * T))


def cumulative(K):
    return np.concatenate(([1.0], np.cumprod(K)))


def formula_shares(beta, x):
    weights = beta * np.exp(np.arange(len(beta)) * x)
    return weights / weights.sum()


def polynomial_peak(beta):
    """Positive root of beta2 r^2 + 2 beta3 r^3 + 3 beta4 r^4 = 1."""
    roots = np.roots([3 * beta[4], 2 * beta[3], beta[2], 0.0, -1.0])
    good = roots[(abs(roots.imag) < 1e-9 * abs(roots)) & (roots.real > 0)]
    assert len(good) == 1
    return good[0].real


def generator(up, down, exchange=0.0):
    """Rate matrix; exchange replaces all species by fresh CH4 at that rate."""
    up, down = np.asarray(up), np.asarray(down)
    M = np.zeros(up.shape[:-1] + (5, 5))
    for i in range(4):
        M[..., i, i] -= up[..., i]
        M[..., i + 1, i] += up[..., i]
        M[..., i + 1, i + 1] -= down[..., i]
        M[..., i, i + 1] += down[..., i]
    M -= exchange * np.eye(5)
    M[..., 0, :] += exchange
    return M


def steady_state(M):
    A = M / np.abs(M).max(axis=(-2, -1), keepdims=True)
    A[..., 4, :] = 1.0                 # normalization replaces one balance
    b = np.zeros(A.shape[:-1] + (1,))
    b[..., 4, 0] = 1.0
    return np.linalg.solve(A, b)[..., 0]


def gas_density(T):
    return PRESSURE / (const.k * T) * 1e-6


def dissociation_constant(T):
    return np.exp(H2_ENTROPY - H2_ENTHALPY / (KB_EV * T))   # bar


def thermal_ratio(T):
    q = dissociation_constant(T) / (PRESSURE / const.bar)
    mole_fraction = (-q + np.sqrt(q * q + 4 * q)) / 2
    return mole_fraction / (1 - mole_fraction)


def link_rates(T, x, recombination=False):
    r, density, K = np.exp(x), gas_density(T), equilibrium_constants(T)
    n_h, n_h2 = density * r / (1 + r), density / (1 + r)
    forward = PREFACTOR * np.exp(-BARRIER / (KB_EV * T))
    up, down = forward * n_h, forward / K * n_h2
    if recombination:
        k_rec = K_REC_HOT * (T_HOT / T) ** 2 * density
        h_product = dissociation_constant(T) * const.bar / (const.k * T) * 1e-6
        down[0] += k_rec * n_h
        up[0] += k_rec * K[0] * h_product      # reverse by detailed balance
    return up, down


def network(T, x, recombination=False, exchange=0.0):
    return steady_state(generator(*link_rates(T, x, recombination), exchange))


def find_peak(function, lo, hi, tol=1e-9):
    result = minimize_scalar(lambda z: -np.log(max(function(z), 1e-300)),
                             bounds=(lo, hi), method="bounded",
                             options={"xatol": tol, "maxiter": 200})
    assert result.success and lo + 0.01 < result.x < hi - 0.01
    return result.x


# ---------- hot gas: kinetics against the closed formula ----------
K = equilibrium_constants(T_HOT)
beta = cumulative(K)
x_peak = find_peak(lambda x: network(T_HOT, x)[1], -7, 1)
shares = network(T_HOT, x_peak)
r_peak = polynomial_peak(beta)
mean_n = N @ shares
variance = N**2 @ shares - mean_n**2
assert abs(x_peak - np.log(r_peak)) < 1e-5
assert abs(mean_n - 1) < 1e-5
assert abs(shares[0] - (shares[2] + 2 * shares[3] + 3 * shares[4])) < 1e-5

M_hot = generator(*link_rates(T_HOT, x_peak))
relaxation_rate = np.sort(-np.linalg.eigvals(M_hot).real)[1]
evolved = expm(M_hot * 30 / relaxation_rate)[:, 0]     # starts as pure CH4
assert np.allclose(evolved, formula_shares(beta, x_peak), atol=1e-8)

# slope and variance laws, away from the peak as well
step = 1e-3
for x in (-4.0, -3.0, x_peak, -1.5):
    low, mid, high = (network(T_HOT, x + d) for d in (-step, 0, step))
    slopes = (np.log(high[:4]) - np.log(low[:4])) / (2 * step)
    assert np.allclose(slopes, np.arange(4) - N @ mid, atol=1e-4)
    var_here = N**2 @ mid - (N @ mid) ** 2
    assert abs((N @ high - N @ low) / (2 * step) - var_here) < 1e-4
    bend = (np.log(high[1]) - 2 * np.log(mid[1]) + np.log(low[1])) / step**2
    assert abs(bend + var_here) < 1e-3

# the other intermediates peak at their own number of removed H
other_peaks = {}
for m in (2, 3):
    xm = find_peak(lambda x: network(T_HOT, x)[m], -5, 1)
    assert abs(N @ network(T_HOT, xm) - m) < 1e-4
    other_peaks[m] = np.exp(xm)

# ---------- random networks: one and only one methyl maximum ----------
rng = np.random.default_rng(7)
grid = np.arange(-7, 7.001, 0.05)
random_cases = 100
for _ in range(random_cases):
    K_random = np.exp(rng.uniform(-3, 3, 4))
    speed = np.exp(rng.uniform(-2, 2, 4))
    up = speed * np.exp(grid)[:, None]
    down = np.broadcast_to(speed / K_random, up.shape)
    population = steady_state(generator(up, down))
    methyl, means = population[:, 1], population @ N
    # shares below 1e-6 are left out: linear-solve rounding could fake maxima
    tops = [i for i in range(1, len(grid) - 1) if methyl[i] > 1e-6
            and methyl[i] > methyl[i - 1] and methyl[i] > methyl[i + 1]]
    assert len(tops) == 1
    assert means[tops[0] - 1] < 1 < means[tops[0] + 1]

# ---------- shorter chains ----------
short_x = find_peak(lambda x: formula_shares(beta[:3], x)[1], -7, 3)
assert abs(short_x + 0.5 * np.log(beta[2])) < 1e-5
two_level = [formula_shares(beta[:2], x)[1] for x in np.linspace(-7, 7, 200)]
assert np.all(np.diff(two_level) > 0)

# ---------- sensitivity of the peak position ----------
sensitivity = -(N - 1) * shares / variance
for m in range(1, 5):
    moved = []
    for sign in (1, -1):
        changed = beta.copy()
        changed[m] *= np.exp(sign * 0.01)
        moved.append(find_peak(lambda x: formula_shares(changed, x)[1], -7, 1))
    assert abs((moved[0] - moved[1]) / 0.02 - sensitivity[m]) < 2e-4

# ---------- width ----------
def above_ninety(x):
    return network(T_HOT, x)[1] / shares[1] - 0.9


r_low = np.exp(brentq(above_ninety, x_peak - 3, x_peak))
r_high = np.exp(brentq(above_ninety, x_peak, x_peak + 3))
half_width = np.sqrt(2 * np.log(1 / 0.9) / variance)

# ---------- C1 pool that itself varies as r^s ----------
pool_power = -0.5
x_pool = find_peak(lambda x: network(T_HOT, x)[1] * np.exp(pool_power * x), -7, 1)
mean_pool = N @ network(T_HOT, x_pool)
assert abs(mean_pool - (1 + pool_power)) < 1e-4

# ---------- H/H2 raised by heating instead of at fixed temperature ----------
def heated_shares(T):
    return network(T, np.log(thermal_ratio(T)))


T_peak = find_peak(lambda T: heated_shares(T)[1], 1500, 4000, 1e-5)
hot_path = heated_shares(T_peak)
mean_heated = N @ hot_path
h_cumulative = np.concatenate(([0.0], np.cumsum(ENTHALPY)))
ratio_slope = np.log(thermal_ratio(T_peak + 0.1) / thermal_ratio(T_peak - 0.1)) / 0.2
heated_rule = 1 + (h_cumulative[1] - h_cumulative @ hot_path) / (
    KB_EV * T_peak**2 * ratio_slope)
assert abs(mean_heated - heated_rule) < 1e-4

# ---------- recombination and gas exchange ----------
exchange_time = LENGTH**2 / DIFFUSIVITY
effects = {}
for T in (T_HOT, T_COOL):
    x_th = np.log(thermal_ratio(T))
    assert np.allclose(network(T, x_th, True), network(T, x_th), atol=1e-9)
    xr = find_peak(lambda x: network(T, x, True)[1], -7, 1)
    with_rec = network(T, xr, True)

    def log_link(x):
        up, down = link_rates(T, x, True)
        return np.log(up[0] / down[0])

    link_slope = (log_link(xr + 1e-4) - log_link(xr - 1e-4)) / 2e-4
    assert abs(N @ with_rec - (1 - (1 - link_slope) * with_rec[0])) < 1e-4
    xe = find_peak(lambda x: network(T, x, False, 1 / exchange_time)[1], -7, 1)
    with_exchange = network(T, xe, False, 1 / exchange_time)
    x0 = np.log(polynomial_peak(cumulative(equilibrium_constants(T))))
    rate = np.sort(-np.linalg.eigvals(generator(*link_rates(T, x0))).real)[1]
    effects[T] = (np.exp(x0), network(T, x0)[1], 1e6 / rate, np.exp(xr),
                  N @ with_rec, np.exp(xe), N @ with_exchange)
assert relaxation_rate * exchange_time > 100

coupling_limit = 0.1 * relaxation_rate / K_COUPLING / gas_density(T_HOT)
enthalpy_error = 0.1
shifted = []
for sign in (-1, 1):
    changed_h = ENTHALPY.copy()
    changed_h[3] += sign * enthalpy_error
    shifted.append(polynomial_peak(cumulative(equilibrium_constants(T_HOT, changed_h))))

# ---------- printed results ----------
print(f"Pressure: {PRESSURE_TORR:.0f} Torr; hot gas: {T_HOT:.0f} K; cool: {T_COOL:.0f} K")
print("Shift enthalpies 1-4 (eV):", ENTHALPY)
print("Shift entropies 1-4 (k):", ENTROPY)
print("Rate prefactors 1-4 (cm^3/s):", PREFACTOR)
print("Rate barriers 1-4 (eV):", BARRIER)
print(f"H2 dissociation: {H2_ENTHALPY} eV, {H2_ENTROPY} k (1 bar standard)")
print(f"Recombination coefficient at {T_HOT:.0f} K: {K_REC_HOT:.1e} cm^6/s")
print(f"kT at {T_HOT:.0f} K: {KB_EV*T_HOT:.4f} eV")
print(f"Gas density at {T_HOT:.0f} K: {gas_density(T_HOT):.3e} cm^-3")
print("K1-K4 (dimensionless):", " ".join(f"{v:.3f}" for v in K))
print("beta1-beta4 (dimensionless):", " ".join(f"{v:.2f}" for v in beta[1:]))
print(f"Peak H/H2, polynomial root: {r_peak:.5f}")
print(f"Peak H/H2, rate equations: {np.exp(x_peak):.5f}")
print(f"H mole fraction at peak: {100*r_peak/(1+r_peak):.2f} %")
for name, value in zip(NAMES, shares):
    print(f"Share of {name} at methyl peak: {100*value:.2f} %")
print(f"Mean removed H at peak: {mean_n:.6f}; variance: {variance:.4f}")
print(f"H/H2 range with methyl above 90% of peak: {r_low:.4f} to {r_high:.4f}")
print(f"Same range from variance: {r_peak*np.exp(-half_width):.4f} to "
      f"{r_peak*np.exp(half_width):.4f}")
print("d ln r_peak/d ln beta1-4:", " ".join(f"{v+0.0:.4f}" for v in sensitivity[1:]))
print(f"Peak H/H2 of CH2: {other_peaks[2]:.4f}; of CH: {other_peaks[3]:.4f}")
print(f"Methyl peak H/H2 if chain stops at CH2: {np.exp(short_x):.4f}")
print(f"Random networks with exactly one methyl peak: {random_cases}")
print(f"Pool varying as r^({pool_power}): peak H/H2 {np.exp(x_pool):.4f}, "
      f"mean {mean_pool:.4f}")
print(f"Thermal H/H2 at {T_HOT:.0f} K: {thermal_ratio(T_HOT):.5f}")
print(f"Heating path: peak at {T_peak:.0f} K, H/H2 {thermal_ratio(T_peak):.4f}, "
      f"mean {mean_heated:.4f}")
print(f"Diffusivity {DIFFUSIVITY:.0f} cm^2/s, length {LENGTH:.0f} cm: "
      f"exchange time {1e6*exchange_time:.0f} us")
for T, values in effects.items():
    r0, f0, tau, rr, mr, re, me = values
    print(f"{T:.0f} K, shifts only: peak H/H2 {r0:.4f}, CH3 share {100*f0:.2f} %")
    print(f"{T:.0f} K, slowest shift relaxation at peak: {tau:.2f} us")
    print(f"{T:.0f} K, with H + methyl recombination only: peak H/H2 {rr:.4f}, mean {mr:.4f}")
    print(f"{T:.0f} K, with gas exchange: peak H/H2 {re:.4f}, mean {me:.4f}")
print(f"C-C coupling coefficient: {K_COUPLING:.1e} cm^3/s")
print(f"C1 mole fraction for coupling at 1/10 of relaxation, hot gas: {100*coupling_limit:.4f} %")
print(f"Peak H/H2 with fourth enthalpy -/+ {enthalpy_error} eV: "
      f"{shifted[0]:.4f} / {shifted[1]:.4f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Pressure: 100 Torr; hot gas: 2000 K; cool: 1200 K
Shift enthalpies 1-4 (eV): [ 0.05  0.25 -0.15 -1.  ]
Shift entropies 1-4 (k): [ 2.5  2.   0.5 -1.5]
Rate prefactors 1-4 (cm^3/s): [2.e-10 1.e-10 1.e-10 1.e-10]
Rate barriers 1-4 (eV): [0.4  0.65 0.   0.  ]
H2 dissociation: 4.7 eV, 14.5 k (1 bar standard)
Recombination coefficient at 2000 K: 2.0e-30 cm^6/s
kT at 2000 K: 0.1723 eV
Gas density at 2000 K: 4.828e+17 cm^-3
K1-K4 (dimensionless): 9.115 1.732 3.937 73.866
beta1-beta4 (dimensionless): 9.11 15.79 62.16 4591.31
Peak H/H2, polynomial root: 0.08723
Peak H/H2, rate equations: 0.08723
H mole fraction at peak: 8.02 %
Share of CH4 at methyl peak: 45.00 %
Share of CH3 at methyl peak: 35.78 %
Share of CH2 at methyl peak: 5.41 %
Share of CH at methyl peak: 1.86 %
Share of C at methyl peak: 11.96 %
Mean removed H at peak: 1.000000; variance: 1.6548
H/H2 range with methyl above 90% of peak: 0.0583 to 0.1208
Same range from variance: 0.0610 to 0.1246
d ln r_peak/d ln beta1-4: 0.0000 -0.0327 -0.0224 -0.2168
Peak H/H2 of CH2: 0.1353; of CH: 0.1994
Methyl peak H/H2 if chain stops at CH2: 0.2517
Random networks with exactly one methyl peak: 100
Pool varying as r^(-0.5): peak H/H2 0.0552, mean 0.5000
Thermal H/H2 at 2000 K: 0.00463
Heating path: peak at 2588 K, H/H2 0.1076, mean 1.0237
Diffusivity 100 cm^2/s, length 1 cm: exchange time 10000 us
2000 K, shifts only: peak H/H2 0.0872, CH3 share 35.78 %
2000 K, slowest shift relaxation at peak: 6.40 us
2000 K, with H + methyl recombination only: peak H/H2 0.0872, mean 0.9827
2000 K, with gas exchange: peak H/H2 0.0873, mean 1.0001
1200 K, shifts only: peak H/H2 0.0404, CH3 share 18.49 %
1200 K, slowest shift relaxation at peak: 199.06 us
1200 K, with H + methyl recombination only: peak H/H2 0.0404, mean 0.8349
1200 K, with gas exchange: peak H/H2 0.0408, mean 1.0077
C-C coupling coefficient: 1.0e-10 cm^3/s
C1 mole fraction for coupling at 1/10 of relaxation, hot gas: 0.0324 %
Peak H/H2 with fourth enthalpy -/+ 0.1 eV: 0.0767 / 0.0986
ALL CHECKS PASSED
```
